# Depletion-approximation band bending in a polysilicon gate

## Problem

A transistor gate is made of n-type polysilicon with a uniform active donor density $N=5\times10^{19}\ \mathrm{cm^{-3}}$. It lies on 3.0 nm of SiO$_2$. The gate is biased positively, so that the oxide field, of magnitude $F_{ox}=5$ MV/cm, points from the gate into the oxide. The temperature is 300 K, and the relative permittivities are 3.9 for SiO$_2$ and 11.7 for silicon.

(a) Find the width of the depleted layer in the gate and the band bending across it, in the depletion approximation.

(b) Find the capacitance of this layer and its effect on the capacitance of the gate stack, leaving out the substrate.

(c) The approximation ends the depleted layer at a sharp edge. Find how far the mobile electrons change the band bending.

(d) Judge which other neglected effects matter for these numbers.

## Solution

### (a) Width and band bending

Let $z$ run from the oxide interface, $z=0$, into the gate. Treat the gate as a planar layer of uniform, fully ionized donors, with no charge at the interface. Let $V(z)$ be the electrostatic potential and $E_c(z)$ the conduction-band edge. Since an electron has charge $-q$, $E_c=-qV+\text{constant}$. Measure the band edge from its value deep in the gate, in volts:

$$u(z)=\frac{E_c(z)-E_c(\infty)}{q},\qquad \psi=u(0).$$

The quantity sought is $\psi$. Poisson's equation $V''=-\rho/\varepsilon_{Si}$ becomes, because $u=-V+\text{constant}$,

$$u''=\frac{\rho}{\varepsilon_{Si}}=\frac{q}{\varepsilon_{Si}}\,(N-n),\tag{1}$$

where $n$ is the electron density. The electric field along $+z$ is $-V'=u'$. At the interface the field points towards the oxide, along $-z$, so $u'(0)=-F_s$, with $F_s>0$ the magnitude of the silicon field.

Without interface charge, the normal component of the displacement is continuous:

$$\varepsilon_{Si}F_s=\varepsilon_{ox}F_{ox}=Q.$$

By Gauss's law, $Q$ is also the positive charge per area in the gate, since the field vanishes deep inside. This charge consists of donors from which the electrons have been pushed away. With the opposite field direction the gate would need negative charge. Electrons would then accumulate at the interface, and the following steps would not apply.

The depletion approximation sets $n=0$ for $0<z<W$ and $n=N$ beyond. Charge balance gives

$$Q=qNW\quad\Rightarrow\quad W=\frac{\varepsilon_{ox}F_{ox}}{qN}.$$

Inside the layer $u''=qN/\varepsilon_{Si}$. Both $u$ and $u'$ vanish at $z=W$, where the neutral region starts. Integrating twice from there gives

$$u'(z)=-\frac{qN}{\varepsilon_{Si}}(W-z),\qquad u(z)=\frac{qN}{2\varepsilon_{Si}}(W-z)^2 .$$

At $z=0$ the slope is $-qNW/\varepsilon_{Si}=-F_s$, as required, and

$$\psi_{dep}=\frac{qNW^2}{2\varepsilon_{Si}}=\frac{F_sW}{2}=\frac{(\varepsilon_{ox}F_{ox})^2}{2q\,\varepsilon_{Si}N}.\tag{2}$$

The middle form is the area of a triangle, because the field falls linearly from $F_s$ to zero over the distance $W$. The bands bend upward for electrons towards the oxide.

The numbers are

$$Q=3.9\,(8.854\times10^{-14}\ \mathrm{F/cm})(5\times10^{6}\ \mathrm{V/cm})=1.727\times10^{-6}\ \mathrm{C/cm^2},$$

$$W=\frac{1.727\times10^{-6}}{(1.602\times10^{-19})(5\times10^{19})}\ \mathrm{cm}=2.16\times10^{-7}\ \mathrm{cm}=2.16\ \mathrm{nm},$$

$$F_s=\frac{3.9}{11.7}\times5\ \mathrm{MV/cm}=1.667\ \mathrm{MV/cm},$$

$$\psi_{dep}=\tfrac12\,(1.667\times10^{6}\ \mathrm{V/cm})(2.16\times10^{-7}\ \mathrm{cm})=0.180\ \mathrm{V}.$$

The band bending is 0.18 V, or 180 mV. It comes on top of the 1.5 V dropped across the oxide. Within this approximation it grows as the square of the oxide field at fixed doping, because a larger field both steepens the bands and widens the layer, and it falls as $1/N$ at fixed field. Both laws hold only while $W$ is long compared with the electron tail treated in part (c). With Fermi-Dirac electrons the local exponent $d\ln\psi/d\ln F_{ox}$ is about 1.7 at 5 MV/cm and about 1.1 at 1 MV/cm. At $N=5\times10^{20}\ \mathrm{cm^{-3}}$ equation (2) gives 0.018 V, while the Fermi-Dirac result of part (c) gives 0.075 V. That figure is only a size: $W$ is then 0.22 nm, about one bond length, and band nonparabolicity alone lowers it by about 0.005 V.

### (b) Capacitance

A capacitance-voltage measurement responds to small changes of charge. Written in terms of $Q$, equation (2) is $\psi_{dep}=Q^2/(2q\varepsilon_{Si}N)$, so

$$\frac{1}{C_{poly}}=\frac{d\psi_{dep}}{dQ}=\frac{Q}{q\,\varepsilon_{Si}N}=\frac{W}{\varepsilon_{Si}} .$$

The layer acts as a capacitor of thickness $W$, since the added charge appears at its far edge. Here $C_{poly}=4.81\ \mu\mathrm{F/cm^2}$, while the oxide alone has $C_{ox}=\varepsilon_{ox}/t_{ox}=1.151\ \mu\mathrm{F/cm^2}$. The same charge change passes through both, so they are in series:

$$C=\left(\frac1{1.151}+\frac1{4.81}\right)^{-1}\mu\mathrm{F/cm^2}=0.929\ \mu\mathrm{F/cm^2}.$$

This is 19% below $C_{ox}$. Equivalently, the gate adds an oxide thickness

$$\Delta t=W\,\frac{\varepsilon_{ox}}{\varepsilon_{Si}}=\frac{2.16\ \mathrm{nm}}{3}=0.72\ \mathrm{nm}.$$

If the gate were taken for a metal, the capacitance of gate and oxide at this bias would be read as 3.72 nm of oxide instead of 3.0 nm. A measurement on a real transistor also contains the inversion layer in series, which adds a few tenths of a nanometre more. The total voltage drop gives a different thickness: $\psi_{dep}/F_{ox}=0.36$ nm, half of $\Delta t$. The factor of two arises because $\psi_{dep}$ is quadratic in $Q$, so its slope $d\psi_{dep}/dQ$ is twice its average $\psi_{dep}/Q$.

### (c) The electrons at the edge

Now keep $n$ in equation (1) and let it depend on the local band edge, $n=n(u)$. Multiply by $u'$ and integrate from the interface to the bulk. The left side is

$$\int_0^\infty u'u''\,dz=\left[\tfrac12u'^2\right]_0^\infty=-\tfrac12F_s^2 .$$

On the right, $u'\,dz=du$, and $u$ runs from $\psi$ to 0, which also gives a minus sign. Hence

$$\frac{F_s^2}{2}=\frac{q}{\varepsilon_{Si}}\left[N\psi-\int_0^{\psi}n\,du\right].$$

Solving for the first $\psi$, and using $\varepsilon_{Si}F_s^2/(2qN)=\psi_{dep}$, gives

$$\psi=\psi_{dep}+\frac1N\int_0^{\psi}n(u)\,du.\tag{3}$$

The correction is positive. Electrons that reach into the layer cancel part of the donor charge, so the layer must extend deeper to supply the same $Q$.

For Boltzmann electrons $n=Ne^{-u/V_T}$, with $V_T=kT/q=0.02585$ V, and

$$\psi=\psi_{dep}+V_T\left(1-e^{-\psi/V_T}\right)=0.205\ \mathrm{V}.$$

The exponential is negligible here, so the shift is one thermal voltage. For Boltzmann electrons the shift vanishes as $V_T\to0$ with all donors kept ionized.

Boltzmann statistics is not adequate at this doping, however. The effective density of states of silicon's six conduction valleys is

$$N_c=12\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2}=2.74\times10^{19}\ \mathrm{cm^{-3}},\qquad m_d=(0.916\times0.19^2)^{1/3}m_e,$$

where 12 counts six valleys and two spins. Since $N>N_c$, the electrons are degenerate. Define

$$\mathcal F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad \frac{d\mathcal F_{3/2}}{d\eta}=\mathcal F_{1/2}.$$

The density is $n=N_c\,\mathcal F_{1/2}(\eta_b-u/V_T)$. The bulk condition $N_c\,\mathcal F_{1/2}(\eta_b)=N$, solved numerically, gives $\eta_b=1.23$, which places the Fermi level 0.032 eV above the band edge. The integral in (3) follows from the derivative rule:

$$\psi=\psi_{dep}+V_T\frac{N_c}{N}\left[\mathcal F_{3/2}(\eta_b)-\mathcal F_{3/2}\!\left(\eta_b-\frac{\psi}{V_T}\right)\right].$$

Its numerical solution is $\psi=0.21$ V, which is 0.034 V or 19% above the depletion value. At 398 K the same equation gives 0.22 V. Unlike the Boltzmann shift, this one does not vanish on cooling. As $T\to0$ it tends to $\tfrac25E_F/q=0.019$ V, where $E_F=0.047$ eV is the zero-temperature Fermi energy. Exchange and correlation are left out.

The capacitance is much less affected. Differentiating the first integral gives $F_s\,dF_s=(q/\varepsilon_{Si})[N-n(0)]\,d\psi$, where $n(0)$ is the density at the interface. Therefore

$$\frac{d\psi}{dF_s}=\frac{\varepsilon_{Si}F_s}{q[N-n(0)]}=\frac{W}{1-n(0)/N}.$$

With $n(0)/N=5\times10^{-4}$, the effective thickness remains 2.16 nm. In this semiclassical model, and at this field and doping, the depletion approximation is thus good for the differential capacitance and less good for the band bending. The agreement needs $n(0)\ll N$: at 2 MV/cm the effective thickness is 1.05 nm against $W=0.86$ nm, and at 1 MV/cm it is 0.85 nm against 0.43 nm.

### (d) Other neglected effects

**Quantum confinement.** The electron waves must nearly vanish at the oxide, which the local density $n(u)$ ignores. To estimate the effect, the Schrödinger and Poisson equations were solved self-consistently by finite differences at 300 K. The model is a 24 nm slab of (100) silicon with valley masses $0.916\,m_e$ and $0.19\,m_e$ and impenetrable walls. One wall carries the field $F_s$, the other has zero field.

At the first wall the bending is 0.20 V. At the zero-field wall it is not zero but $-0.09$ V. Electrons are kept away from that wall, and the uncovered donors next to it lower the electron energy there. The change of bending caused by the oxide field is therefore $0.203-(-0.092)=0.295$ V. This change is what enters the gate voltage when that voltage is counted from the point of zero oxide field. It is well above 0.18 V, although the bending at 5 MV/cm itself is close to the semiclassical value. The differential thickness rises to 2.37 nm of silicon, or 0.79 nm of equivalent oxide. This model leaves out grain boundaries, other crystal orientations, penetration into the oxide, the image force at the dielectric step, and exchange and correlation, so it gives a size and not a reference value. The image force alone raises the 0.295 V by less than 0.01 V and the 2.37 nm by up to 0.04 nm.

**Discrete donors.** The mean donor spacing $N^{-1/3}=2.7$ nm exceeds $W$. Under a square of side 10 nm the layer holds 10.8 donors on average. If they are placed independently at random, their number spreads by $1/\sqrt{10.8}=30\%$. Equation (2) is thus a statement about an averaged charge and not about each spot beneath the gate. Because the problem is nonlinear, the area average also moves: a rough semiclassical estimate with randomly placed donors, each smoothed over about 1 nm, raises the mean bending by 0.01 to 0.03 V and changes the differential thickness by a few per cent at most.

**Holes.** Enough bending would draw holes to the gate surface. With a gap $E_g=1.12$ eV and a rough valence-band density of states $N_v=2\times10^{19}\ \mathrm{cm^{-3}}$, their density is

$$p(0)=N_v\exp\!\left[-\frac{E_g/q+\eta_bV_T-\psi}{V_T}\right]\approx3\times10^{3}\ \mathrm{cm^{-3}},$$

which is negligible.

**Tunnelling.** Take a rough barrier $\Phi=3.1$ eV and an oxide mass $m_{ox}=0.42\,m_e$. The WKB transmission is $e^{-S}$, with

$$S=\frac2\hbar\int_0^{t_{ox}}\!\sqrt{2m_{ox}(\Phi-qF_{ox}x)}\,dx=\frac{4\sqrt{2m_{ox}}}{3\hbar qF_{ox}}\left[\Phi^{3/2}-(\Phi-qF_{ox}t_{ox})^{3/2}\right]=30.4 .$$

Suppose that the channel holds a charge $Q$ which strikes the barrier at an assumed rate of $10^{14}\ \mathrm{s^{-1}}$. The current is then of order $10^{-5}\ \mathrm{A/cm^2}$. At an assumed speed of $10^7$ cm/s it brings about $10^7$ electrons per cm$^3$ into the gate, far too few to alter its charge.

**The real device.** These parameters resemble, roughly, a thin-oxide transistor with a heavily doped polysilicon gate driven hard into inversion. The field is about half of a rough breakdown field of 10 MV/cm. The result also depends on the assumption that the active donor density stays uniform down to the oxide. If only $3\times10^{19}\ \mathrm{cm^{-3}}$ were active, equation (2) would give 0.30 V at the same oxide field. The value of 0.18 V is therefore the depletion-approximation answer for the stated active doping. The corrections estimated here range from a few hundredths of a volt to about a tenth.

Numerical values quoted here were computed with a short program.
